# The Layzer–Bahcall Double Expansion and the Shrinking Zero-Order Complex: verification in Python

```python
"""Layzer-Bahcall expansion and the shrinking of the zero-order complex.

Result under test: with lam = Z*alpha and lengths scaled by 1/Z, the energy
matrix of an n-complex is Z^2 [E0 + lam^2 F + V/Z + ...].  V is the electron
repulsion in hydrogenic orbitals and F the one-electron fine structure.
The leading splitting is Z (V + x F), x = alpha^2 Z^3.  For small x all states
of equal n mix at zero order; for large x only those of equal n and j do.
Example: 1s2 core plus two n=2 electrons, even parity, J=0, in the basis
2s^2, 2p-^2, 2p+^2, where p- means j=1/2 and p+ means j=3/2.
Hartree atomic units; Dirac energies exclude the rest energy.
"""
from fractions import Fraction as Fr
from math import factorial, sqrt
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from scipy.special import gamma, gammainc
from pyscf import gto, fci, ao2mo

alpha = constants.fine_structure
hartree_eV = constants.value("Hartree energy in eV")

# ---------- exact nonrelativistic integrals for unit nuclear charge ----------
# radial function P(r) = sqrt(norm2) * sum coef r^power * exp(-decay r)
radial = {"1s": (Fr(4), {1: Fr(1)}, Fr(1)),
          "2s": (Fr(1, 2), {1: Fr(1), 2: Fr(-1, 2)}, Fr(1, 2)),
          "2p": (Fr(1, 24), {2: Fr(1)}, Fr(1, 2))}


def product(a, b):
    poly = {}
    for i, u in radial[a][1].items():
        for j, v in radial[b][1].items():
            poly[i + j] = poly.get(i + j, Fr(0)) + u * v
    return poly, radial[a][2] + radial[b][2]


def nested(a, b, c, d):
    """Integral over r of r^a exp(-b r) times int_0^r y^c exp(-d y) dy."""
    total = Fr(factorial(a)) / b ** (a + 1)
    for m in range(c + 1):
        total -= d ** m * Fr(factorial(a + m), factorial(m)) / (b + d) ** (a + m + 1)
    return total * factorial(c) / d ** (c + 1)


def slater_exact(k, a, b, exchange):
    a, b = a[:2], b[:2]
    (f, bf), (g, bg) = ((product(a, b), product(a, b)) if exchange
                        else (product(a, a), product(b, b)))
    total = Fr(0)
    for i, u in f.items():
        for j, v in g.items():
            total += u * v * (nested(i - k - 1, bf, j + k, bg)
                              + nested(j - k - 1, bg, i + k, bf))
    return total * radial[a][0] * radial[b][0]


def moment(a, power):
    poly, decay = product(a, a)
    return radial[a][0] * sum(u * factorial(i + power) / decay ** (i + power + 1)
                              for i, u in poly.items())


def pair_matrix(R):
    """J=0 even block of the repulsion, including the field of the 1s2 core."""
    orbs = ["2s", "2p-", "2p+"]
    M = np.zeros((3, 3))
    for i, o in enumerate(orbs):
        core_exchange = R(0, "1s", o, True) if i == 0 else R(1, "1s", o, True) / 3
        M[i, i] = 2 * (2 * R(0, "1s", o, False) - core_exchange) + R(0, o, o, False)
    M[2, 2] += R(2, "2p+", "2p+", False) / 5
    M[0, 1] = M[1, 0] = R(1, "2s", "2p-", True) / 3
    M[0, 2] = M[2, 0] = sqrt(2) / 3 * R(1, "2s", "2p+", True)
    M[1, 2] = M[2, 1] = sqrt(2) / 5 * R(2, "2p-", "2p+", True)
    return M


V = pair_matrix(slater_exact)
core_repulsion = slater_exact(0, "1s", "1s", False)

# ---------- fine structure from its three operators, in units of lam^2 ----------
def mass_velocity(a):
    E = Fr(-1, 8)
    return -(E * E + 2 * E * moment(a, -1) + moment(a, -2)) / 2


darwin_2s = radial["2s"][0] / 8       # (pi/2)|psi(0)|^2, |psi(0)|^2 = R(0)^2/(4 pi)
fine_s = mass_velocity("2s") + darwin_2s
fine_p = mass_velocity("2p")
spin_orbit = moment("2p", -3) / 2


def fine_formula(n, k):
    return -Fr(1, 2 * n ** 4) * (Fr(n, k) - Fr(3, 4))


assert fine_s == fine_formula(2, 1)
assert fine_p - spin_orbit == fine_formula(2, 1)
assert fine_p + spin_orbit / 2 == fine_formula(2, 2)
f_half, f_three = float(fine_formula(2, 1)), float(fine_formula(2, 2))
F = np.diag([2 * f_half, 2 * f_half, 2 * f_three])

# ---------- independent Gaussian-basis integrals ----------
s_exps = [0.01 * 2.2 ** i for i in range(16)]
p_exps = [0.01 * 2.2 ** i for i in range(10)]
mol = gto.M(atom="H 0 0 0", spin=1, verbose=0,
            basis={"H": [[0, [e, 1.0]] for e in s_exps] + [[1, [e, 1.0]] for e in p_exps]})
h_ao = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
overlap = mol.intor("int1e_ovlp")
ns = len(s_exps)
e_s, c_s = eigh(h_ao[:ns, :ns], overlap[:ns, :ns])
px = np.arange(ns, mol.nao, 3)
e_p, c_p = eigh(h_ao[np.ix_(px, px)], overlap[np.ix_(px, px)])
orbitals = np.zeros((mol.nao, 9))     # 1s 2s 2px 2py 2pz, then next s and p
orbitals[:ns, [0, 1, 5]] = c_s[:, :3]
for axis in range(3):
    orbitals[px + axis, 2 + axis] = c_p[:, 0]
    orbitals[px + axis, 6 + axis] = c_p[:, 1]
assert abs(e_s[0] + 0.5) < 1e-5 and abs(e_s[1] + 0.125) < 1e-5
assert abs(e_p[0] + 0.125) < 1e-5
eri = ao2mo.restore(1, ao2mo.kernel(mol, orbitals), 9)

# The n=2 degeneracy is set exactly, removing the small basis error that would
# be magnified on division by 1/Z.  All four electrons are correlated.
h_diag = np.diag([-0.5] + [-0.125] * 4 + [e_s[2]] + [e_p[1]] * 3)


def ci_slope(inverse_Z):
    energy = fci.direct_spin1.kernel(h_diag, inverse_Z * eri, 9, (2, 2),
                                     pspace_size=2000, tol=1e-14)[0]
    return (energy + 1.25) / inverse_Z


slope_ci = 2 * ci_slope(5e-4) - ci_slope(1e-3)
slope_formula = float(core_repulsion) + np.linalg.eigvalsh(V)[0]
slope_single = float(core_repulsion) + V[0, 0]
# tolerance: finite Gaussian basis; the mixing effect itself is far larger
assert abs(slope_ci - slope_formula) < 2e-4
assert abs(slope_ci - slope_single) > 5e-3

# ---------- all 28 states of two n=2 electrons ----------
spatial = eri[1:5, 1:5, 1:5, 1:5]
core_field = (2 * eri[1:5, 1:5, 0, 0] - eri[1:5, 0, 0, 1:5])
one2, one4, one8 = np.eye(2), np.eye(4), np.eye(8)
pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
orbital_L = np.zeros((3, 4, 4), complex)
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    orbital_L[a, 1 + b, 1 + c] = -1j
    orbital_L[a, 1 + c, 1 + b] = 1j
pairs = [(i, j) for i in range(8) for j in range(i + 1, 8)]
anti = np.zeros((64, 28))
for col, (i, j) in enumerate(pairs):
    anti[8 * i + j, col], anti[8 * j + i, col] = 1 / sqrt(2), -1 / sqrt(2)


def lift(op):
    return anti.T @ (np.kron(op, one8) + np.kron(one8, op)) @ anti


repulsion = np.einsum("abcd,ij,kl->aickbjdl", spatial, one2, one2).reshape(64, 64)
V28 = anti.T @ repulsion @ anti + lift(np.kron(core_field, one2))
fine_one = np.kron(np.diag([float(fine_s)] + [float(fine_p)] * 3), one2).astype(complex)
for a in range(3):
    fine_one += float(spin_orbit) * np.kron(orbital_L[a], pauli[a] / 2)
F28 = lift(fine_one)
J28 = [lift(np.kron(orbital_L[a], one2) + np.kron(one4, pauli[a] / 2)) for a in range(3)]
Jsq = sum(j @ j for j in J28)
parity = np.kron(np.diag([1, -1, -1, -1]), one2)
even = np.diag(anti.T @ np.kron(parity, parity) @ anti) > 0


def multiplicities(matrix):
    values = np.round(np.linalg.eigvalsh(matrix), 9)
    return np.unique(values, return_counts=True)[1].tolist()


counts_all = multiplicities(F28)
counts_even = multiplicities(F28[np.ix_(even, even)])
assert counts_all == [6, 16, 6] and counts_even == [2, 8, 6]
j_values, j_vectors = np.linalg.eigh(Jsq[np.ix_(even, even)])
J0 = j_vectors[:, j_values < 1e-8]
assert J0.shape[1] == 3
for x_test in (0.0, 0.3, 1.0, 5.0, 20.0):
    block = J0.conj().T @ (V28 + x_test * F28)[np.ix_(even, even)] @ J0
    # tolerance: finite Gaussian basis
    assert np.allclose(np.linalg.eigvalsh(block), np.linalg.eigvalsh(V + x_test * F),
                       atol=2e-4, rtol=0)

# ---------- behaviour of the J=0 levels with x ----------
def ground(matrix):
    values, vectors = np.linalg.eigh(matrix)
    return values[0], vectors[:, 0] ** 2


small_values, small_vectors = np.linalg.eigh(V[:2, :2])
v_small, g_small = small_values[0], small_vectors[:, 0]
leak = float(V[2, :2] @ g_small)
x_big = 2000.0
e_big, w_big = ground(V + x_big * F)
assert abs(w_big[2] / (16 * leak / x_big) ** 2 - 1) < 0.02
assert abs((e_big - 2 * f_half * x_big - v_small) / (-16 * leak ** 2 / x_big) - 1) < 0.02
assert abs(w_big[1] - g_small[1] ** 2) < 1e-3
e_LS, w_LS = ground(V)
assert abs(w_LS[2] / w_LS[1] - 2) < 1e-10     # pure singlet S content of 2p^2


def discriminant(x):
    a, b, c = np.linalg.eigvalsh(V + x * F)
    return ((a - b) * (b - c) * (a - c)) ** 2


nodes = np.array([-4.0, -2.0, 0.0, 2.0, 4.0])
disc_poly = np.polyfit(nodes, [discriminant(x) for x in nodes], 4)
assert abs(np.polyval(disc_poly, 1.0) / discriminant(1.0) - 1) < 1e-6
branch = sorted(np.roots(disc_poly), key=abs)
x_inner, x_outer = abs(branch[0]), abs(branch[-1])


def circle_coefficients(radius, points=3000):
    """Fourier coefficients of the continuously followed levels on |x|=radius."""
    levels = np.zeros((points, 3), complex)
    previous = np.linalg.eigvalsh(V + radius * F).astype(complex)
    for i in range(points):
        x = radius * np.exp(2j * np.pi * i / points)
        values = np.linalg.eigvals(V + x * F)
        previous = np.array([values[np.argmin(abs(values - p))] for p in previous])
        levels[i] = previous
    return abs(np.fft.fft(levels, axis=0)) / points


def negative_powers(radius):
    return circle_coefficients(radius)[1500:].max()


def high_powers(radius):
    return circle_coefficients(radius)[2:1500].max()


assert negative_powers(0.9 * x_inner) < 1e-9 and negative_powers(1.1 * x_inner) > 1e-5
assert high_powers(1.1 * x_outer) < 1e-9 and high_powers(0.9 * x_outer) > 1e-5

# ---------- Dirac orbitals by a power series that must terminate ----------
def dirac_scaled_energy(n, k, lam):
    g = sqrt(k * k - lam * lam)
    return (1 / sqrt(1 + (lam / (n - k + g)) ** 2) - 1) / lam ** 2


def dirac_orbital(Z, c, n, kappa):
    lam, k = Z / c, abs(kappa)
    g = sqrt(k * k - lam * lam)
    E = Z * Z * dirac_scaled_energy(n, k, lam)
    decay = sqrt(-E * (2 + E / c ** 2))
    p, q = [lam], [g + kappa]
    for i in range(1, n - k + 2):
        system = [[g + i + kappa, -lam], [lam, g + i - kappa]]
        source = [decay * p[-1] + (2 * c + E / c) * q[-1],
                  decay * q[-1] - E / c * p[-1]]
        new = np.linalg.solve(system, source)
        p.append(new[0])
        q.append(new[1])
    scale = decay * max(abs(np.array(p[:-1] + q[:-1])))
    assert max(abs(p[-1]), abs(q[-1])) < 1e-8 * scale
    p, q = np.array(p[:-1]), np.array(q[:-1])
    orbital = (g, decay, p, q)
    s, b, coef = dirac_density(orbital, orbital)
    norm = sum(u * gamma(s + i + 1) / b ** (s + i + 1) for i, u in enumerate(coef))
    return g, decay, p / sqrt(norm), q / sqrt(norm)


def dirac_density(A, B):
    return (A[0] + B[0], A[1] + B[1],
            np.convolve(A[2], B[2]) + np.convolve(A[3], B[3]))


log_r = np.linspace(-20, 6, 3001)
r = np.exp(log_r)


def half_integral(k, outer, inner):
    s, b, coef = outer
    rho = r ** s * np.exp(-b * r) * sum(u * r ** i for i, u in enumerate(coef))
    s, b, coef = inner
    charge = sum(u * gamma(s + i + k + 1) * gammainc(s + i + k + 1, b * r)
                 / b ** (s + i + k + 1) for i, u in enumerate(coef))
    return np.sum(rho * charge * r ** (-k)) * (log_r[1] - log_r[0])


def dirac_slater(Z, c):
    orbs = {name: dirac_orbital(Z, c, n, kappa) for name, n, kappa in
            [("1s", 1, -1), ("2s", 2, -1), ("2p-", 2, 1), ("2p+", 2, -2)]}

    def R(k, a, b, exchange):
        A, B = orbs[a], orbs[b]
        f, g = ((dirac_density(A, B),) * 2 if exchange
                else (dirac_density(A, A), dirac_density(B, B)))
        return half_integral(k, f, g) + half_integral(k, g, f)
    return R


# scaling: equal lam, different Z, on one fixed radial grid
Z_W = 74
c_light = 1 / alpha
R_W = dirac_slater(Z_W, c_light)
V_W = pair_matrix(R_W)
V_scaled = pair_matrix(dirac_slater(10, c_light * 10 / Z_W))
assert np.allclose(V_W / Z_W, V_scaled / 10, atol=1e-8, rtol=0)

# first-order matrix: limit lam -> 0, and corrections in even powers of lam
lams = [0.1, 0.05, 0.025]
rel_slater = [dirac_slater(1.0, 1 / lam) for lam in lams]
rel_V = [pair_matrix(R) for R in rel_slater]
assert np.allclose(rel_V[2], V, atol=2e-3, rtol=0)
core_series = [(R(0, "1s", "1s", False) - float(core_repulsion)) / lam ** 2
               for R, lam in zip(rel_slater, lams)]
coupling_series = [(M[0, 1] - V[0, 1]) / lam ** 2 for M, lam in zip(rel_V, lams)]
for series in (core_series, coupling_series):
    ratio = (series[0] - series[1]) / (series[1] - series[2])
    assert abs(ratio - 4) < 0.2       # an odd lam^3 term would give 2

# Dirac energy expansion, and an accidental n=3 degeneracy lifted at lam^4
for n, k in [(1, 1), (2, 1), (2, 2), (3, 1), (3, 2), (3, 3)]:
    lam = 0.02
    numeric = (dirac_scaled_energy(n, k, lam) + 1 / (2 * n * n)) / lam ** 2
    assert abs(numeric - float(fine_formula(n, k))) < 5e-4


def accidental(lam):
    return (4 * dirac_scaled_energy(3, 2, lam) - dirac_scaled_energy(3, 1, lam)
            - 3 * dirac_scaled_energy(3, 3, lam))


assert 4 * fine_formula(3, 2) == fine_formula(3, 1) + 3 * fine_formula(3, 3)
assert abs(accidental(0.1) / accidental(0.05) - 16) < 0.5

# ---------- Be-like tungsten, energy matrix to first order in the repulsion ----------
# Point nucleus, no Breit interaction.  Diagonalizing the 3x3 block also includes
# the higher-order effects of coupling within the n=2 complex.
lam_W, x_W = Z_W * alpha, alpha ** 2 * Z_W ** 3
e1, e2m, e2p = [Z_W ** 2 * dirac_scaled_energy(n, k, lam_W)
                for n, k in [(1, 1), (2, 1), (2, 2)]]
H_W = V_W + np.diag([2 * e2m, 2 * e2m, 2 * e2p])
valence_W, w_W = ground(H_W)
small_W, w_small_W = ground(H_W[:2, :2])
core_W = R_W(0, "1s", "1s", False)
total_W = 2 * e1 + core_W + valence_W
_, w_model = ground(V + x_W * F)
assert w_W[2] < 0.1 * w_W[1]
assert abs(w_W[1] - w_small_W[1]) < 0.1 * w_W[1]

# ---------- output ----------
print("Slater integrals for Z=1 (hartree):")
for label, args in [("F0(1s,1s)", (0, "1s", "1s", False)),
                    ("F0(1s,2s)", (0, "1s", "2s", False)),
                    ("G0(1s,2s)", (0, "1s", "2s", True)),
                    ("F0(1s,2p)", (0, "1s", "2p", False)),
                    ("G1(1s,2p)", (1, "1s", "2p", True)),
                    ("F0(2s,2s)", (0, "2s", "2s", False)),
                    ("G1(2s,2p)", (1, "2s", "2p", True)),
                    ("F0(2p,2p)", (0, "2p", "2p", False)),
                    ("F2(2p,2p)", (2, "2p", "2p", False))]:
    value = slater_exact(*args)
    print(f"  {label} = {value} = {float(value):.6f}")
print("fine structure / lam^2: j=1/2", fine_formula(2, 1), " j=3/2", fine_formula(2, 2))
print("2s: mass-velocity", mass_velocity("2s"), " Darwin", darwin_2s)
print("2p: mass-velocity", fine_p, " spin-orbit factor of l.s", spin_orbit)
print("state counts by (n,j): all", counts_all, " even", counts_even)
print("V diagonal (units of Z hartree):", np.round(np.diag(V), 6))
print(f"V couplings 01, 02, 12 (same): {V[0,1]:.6f} {V[0,2]:.6f} {V[1,2]:.6f}")
print(f"1/Z energy coefficient, formula (hartree): {slope_formula:.6f}")
print(f"  same, Gaussian CI: {slope_ci:.6f};  2s^2 alone: {slope_single:.6f}")
print("ground weights of 2s^2, 2p-^2, 2p+^2 against x:")
for x in (0.0, 0.1, 1.0, 10.0, 100.0):
    print(f"  x={x:5.1f}:", " ".join(f"{w:.6f}" for w in ground(V + x * F)[1]))
print(f"limit x->infinity: 2p-^2 weight {g_small[1]**2:.6f}")
print(f"coupling t to 2p+^2: {abs(leak):.6f};  16 t^2 = {16*leak**2:.6f}")
print(f"inner radius |x| = {x_inner:.4f}, Z = {(x_inner/alpha**2)**(1/3):.2f}")
print(f"outer radius |x| = {x_outer:.4f}, Z = {(x_outer/alpha**2)**(1/3):.2f}")
print(f"x = 1 at Z = {alpha**(-2/3):.2f}")
print(f"W70+: Z = {Z_W}, lam = {lam_W:.5f}, x = {x_W:.4f}")
print(f"Dirac 1s, 2s=2p-, 2p+ (hartree): {e1:.4f} {e2m:.4f} {e2p:.4f}")
print(f"2p+ - 2p- gap: {e2p-e2m:.4f} hartree = {(e2p-e2m)*hartree_eV:.2f} eV")
print(f"  its lam^2 term alone: {Z_W**2*lam_W**2*(f_three-f_half):.4f} hartree")
print("Dirac repulsion diagonal (hartree):", np.round(np.diag(V_W), 4))
print(f"Dirac couplings 01, 02, 12 (hartree): {V_W[0,1]:.4f} {V_W[0,2]:.4f} {V_W[1,2]:.4f}")
print("W weights, Dirac 3x3:", " ".join(f"{w:.6f}" for w in w_W))
print("W weights, model V+xF:", " ".join(f"{w:.6f}" for w in w_model))
print("W weights, Dirac 2x2:", " ".join(f"{w:.6f}" for w in w_small_W))
print(f"3x3 minus 2x2 ground energy: {valence_W-small_W:.6f} hartree")
print(f"1s2 repulsion: {core_W:.4f} hartree; valence block: {valence_W:.4f} hartree")
print(f"W total from first-order matrix (point nucleus, no Breit): {total_W:.4f} hartree = {total_W*hartree_eV/1000:.4f} keV")
print("done: every assertion held")
```

Printed output:

```
Slater integrals for Z=1 (hartree):
  F0(1s,1s) = 5/8 = 0.625000
  F0(1s,2s) = 17/81 = 0.209877
  G0(1s,2s) = 16/729 = 0.021948
  F0(1s,2p) = 59/243 = 0.242798
  G1(1s,2p) = 112/2187 = 0.051212
  F0(2s,2s) = 77/512 = 0.150391
  G1(2s,2p) = 45/512 = 0.087891
  F0(2p,2p) = 93/512 = 0.181641
  F2(2p,2p) = 45/512 = 0.087891
fine structure / lam^2: j=1/2 -5/128  j=3/2 -1/128
2s: mass-velocity -13/128  Darwin 1/16
2p: mass-velocity -7/384  spin-orbit factor of l.s 1/48
state counts by (n,j): all [6, 16, 6]  even [2, 8, 6]
V diagonal (units of Z hartree): [0.946001 1.118693 1.136271]
V couplings 01, 02, 12 (same): 0.029297 0.041432 0.024859
1/Z energy coefficient, formula (hartree): 1.559274
  same, Gaussian CI: 1.559274;  2s^2 alone: 1.571001
ground weights of 2s^2, 2p-^2, 2p+^2 against x:
  x=  0.0: 0.949301 0.016900 0.033800
  x=  0.1: 0.950959 0.017159 0.031882
  x=  1.0: 0.960976 0.019010 0.020014
  x= 10.0: 0.973913 0.024056 0.002031
  x=100.0: 0.973770 0.026197 0.000033
limit x->infinity: 2p-^2 weight 0.026512
coupling t to 2p+^2: 0.036831;  16 t^2 = 0.021705
inner radius |x| = 1.0693, Z = 27.18
outer radius |x| = 3.2657, Z = 39.44
x = 1 at Z = 26.58
W70+: Z = 74, lam = 0.54000, x = 21.5787
Dirac 1s, 2s=2p-, 2p+ (hartree): -2973.4006 -758.6756 -697.4518
2p+ - 2p- gap: 61.2238 hartree = 1665.98 eV
  its lam^2 term alone: 49.9008 hartree
Dirac repulsion diagonal (hartree): [80.7115 98.9425 87.682 ]
Dirac couplings 01, 02, 12 (hartree): 2.3092 3.4076 1.8206
W weights, Dirac 3x3: 0.984803 0.014603 0.000593
W weights, model V+xF: 0.974226 0.025202 0.000572
W weights, Dirac 2x2: 0.984690 0.015310
3x3 minus 2x2 ground energy: -0.076907 hartree
1s2 repulsion: 52.3893 hartree; valence block: -1437.0045 hartree
W total from first-order matrix (point nucleus, no Breit): -7331.4163 hartree = -199.4980 keV
done: every assertion held
```
